# Estimating the critical thickness of a polar lanthanum aluminate film

## Question

I am trying to estimate when a crystalline lanthanum aluminate film on strontium titanate should become conducting at the interface. The film grows along (001). Its first plane at the interface is LaO, with charge $+e$ per square cell, and its last plane at the surface is AlO$_2$, with charge $-e$. I was given a lattice spacing of 0.39 nm, a relative permittivity of 24 and an electronic threshold of 3.2 eV, and told that the critical thickness should come out near 1.3 nm.

I treated the film as a capacitor with plate charge $e/a^2$, divided the field by 24, and asked when the potential drop reaches 3.2 V. That gives 0.65 nm, half of what I should find. Where does the factor of two come from? Why may I use a macroscopic permittivity when the charge sits on separate atomic planes? And what happens to the film beyond the critical thickness?

## Answer

Your plate charge is the charge of one atomic plane, and the field it produces fills half of each cell. The average field is therefore half of yours. The permittivity needs more care, because it must act on the average field and not on the field in one gap.

### Assumptions and the bare field

Let $z$ point from the interface to the surface, and let $a$ be the lattice spacing, taken equal in and out of the plane. The film has $N$ complete cells and thickness $t=Na$. I assume formal ionic charges, an abrupt interface, no defects, no external field and, at first, no free charge. The substrate planes, TiO$_2$ and SrO, are formally neutral.

The field below the first LaO plane is zero. Gauss's law says that the field jumps by $\sigma/\epsilon_0$ on crossing a plane of charge density $\sigma$. With $\sigma=e/a^2$, the field is $+\sigma/\epsilon_0$ between LaO and the next AlO$_2$ plane. Crossing AlO$_2$ returns it to zero, and it stays zero until the next LaO plane. Each gap has width $a/2$, so the mean field before any relaxation is

$$
E_{\rm bare}=\frac1a\left(\frac{\sigma}{\epsilon_0}\frac a2+0\cdot\frac a2\right)
=\frac{e}{2\epsilon_0a^2}.
$$

The same factor appears in the polarization. A cell with $+e$ at $z=0$ and $-e$ at $z=a/2$ has dipole moment $-ea/2$. Dividing by the volume $a^3$ gives $-P_0$, with

$$
P_0=\frac{e}{2a^2}.
$$

The minus sign means that the polarization points toward the interface. Another choice of cell would give another bulk value, but this one tiles the actual film, from its LaO start to its AlO$_2$ end, with no plane left over.

### Where the permittivity enters

In a bulk crystal at zero macroscopic field the planes are evenly spaced. The linear permittivity $\epsilon$ describes the response about that state, so the total polarization along $z$ is

$$
P=-P_0+\epsilon_0(\epsilon-1)E .
$$

Without free charge, the displacement field $D=\epsilon_0E+P$ is the same inside and outside the film, namely zero. Hence

$$
0=\epsilon_0E-P_0+\epsilon_0(\epsilon-1)E
\quad\Rightarrow\quad
E=\frac{P_0}{\epsilon_0\epsilon}=\frac{e}{2\epsilon_0\epsilon a^2}.
$$

To see that this works with separate planes, join the two planes of each cell by a spring of stiffness $k$ per area. Let $u$ be the change in the width of the gap between them; the cell length is held fixed at $a$, so the other gap changes by $-u$. For a given $D$, the fields in the two gaps are $(\sigma+D)/\epsilon_0$ and $D/\epsilon_0$. The energy per cell and per area is

$$
W=\frac{(\sigma+D)^2(a/2+u)+D^2(a/2-u)}{2\epsilon_0}+\frac{ku^2}{2}.
$$

Setting $\partial W/\partial u=0$ gives

$$
\frac{(\sigma+D)^2-D^2}{2\epsilon_0}+ku=0
\quad\Rightarrow\quad
u=-\frac{\sigma(\sigma/2+D)}{\epsilon_0k}.
$$

The potential drop across the cell is the sum of field times width:

$$
v=\frac{(\sigma+D)(a/2+u)+D(a/2-u)}{\epsilon_0}
=\frac{a(\sigma/2+D)+\sigma u}{\epsilon_0}.
$$

Inserting $u$,

$$
v=\frac{a(\sigma/2+D)}{\epsilon_0}
\left(1-\frac{\sigma^2}{\epsilon_0ka}\right).
$$

By definition, $dv/dD=a/(\epsilon_0\epsilon)$, so the bracket is $1/\epsilon$. At $D=0$ the drop is $v=a\sigma/(2\epsilon_0\epsilon)$, which is the macroscopic result. With $k$ chosen to represent $\epsilon=24$, a numerical relaxation gives a response permittivity of 24.000 and a drop of 0.9666 V per cell at $D=0$, equal to the macroscopic value to the digits shown. The model puts all the response into two rigid charges, so its displacement is not that of the real crystal: at $D=0$ the charged gap shrinks to $a/48$. The agreement is exact because the fixed cell length makes $v$ linear in $D$ and $k$ was chosen to give $\epsilon=24$. If the cell length were free, $v$ would gain a term cubic in $D+\sigma/2$ that is not small at $D=0$. The model shows that a linear permittivity acts on $\sigma/2+D$, the mean field; it does not show that the real response is linear.

### The critical thickness

The field points outward, so the electrostatic potential falls toward the surface and the potential energy of an electron rises. Let $\Delta$ be the energy from the valence edge at the film surface up to the conduction edge of the substrate, at zero film thickness. At thickness $t$ the surface valence edge has been raised by $eEt$, and the remaining gap is $\Delta-eEt$. It closes when

$$
eEt_c=\Delta
\quad\Rightarrow\quad
t_c=\frac{\Delta}{eE}=\frac{2\epsilon_0\epsilon a^2\Delta}{e^2}.
$$

For numbers it is convenient to use $e/\epsilon_0=18.095$ V nm and $\Delta/e=3.2$ V. The cell area is $0.39^2=0.1521$ nm$^2$, so

$$
t_c=\frac{2\times24\times0.1521\times3.2}{18.095}\ {\rm nm}
=1.29\ {\rm nm},
$$

or 24.4 bohr. The polarization is 52.7 $\mu$C/cm$^2$ and the screened field is 24.8 MV/cm.

The thickness corresponds to $1.291/0.39=3.31$ cells. Three cells have a drop of 2.90 V and fall short of the threshold; four would have 3.87 V and exceed it. The first film to transfer charge thus has four cells and is 1.56 nm thick. The 1.29 nm is a continuous threshold, not the thickness of a film that can be grown with complete cells.

With the other inputs fixed, the answer stays at four cells for $\epsilon$ between about 21.7 and 29.0, or for $\Delta$ between about 2.90 and 3.87 eV. Within these ranges the whole-cell count does not change, while the length is proportional to both quantities. Near an edge of a range, a small change shifts the count by one.

### Beyond the threshold

Suppose $n$ electrons per area move from the surface to the interface. They leave charge $+en$ at the surface and put $-en$ at the interface, so inside the film $D=-en$. Repeating the calculation of the field,

$$
-en=\epsilon_0\epsilon E-P_0
\quad\Rightarrow\quad
E(n)=\frac{P_0-en}{\epsilon_0\epsilon}.
$$

Moving one more electron costs $\Delta-eE(n)t$. Integrating this cost from zero to $n$ gives the energy change per area:

$$
G(n)-G(0)=n\Delta-\frac{et}{\epsilon_0\epsilon}
\left(P_0n-\frac{en^2}{2}\right).
$$

Its slope is

$$
\frac{dG}{dn}=\Delta-\frac{et(P_0-en)}{\epsilon_0\epsilon},
$$

and its second derivative, $e^2t/(\epsilon_0\epsilon)$, is positive. There is one minimum on $n\ge0$. If $t\le t_c$, the slope at $n=0$ is not negative and no charge moves. If $t>t_c$, setting the slope to zero gives

$$
en=P_0-\frac{\epsilon_0\epsilon\Delta}{et}
\quad\Rightarrow\quad
n=\frac{P_0}{e}\left(1-\frac{t_c}{t}\right),
$$

where the last step uses $\epsilon_0\epsilon\Delta/e=P_0t_c$.

The transfer starts continuously from zero. In the limit of a thick film it approaches $P_0/e=1/(2a^2)$, half an electron per cell area, or $3.29\times10^{14}$ cm$^{-2}$. That is the charge that cancels the polarization completely. At any finite thickness above threshold a field remains, with $eEt=\Delta$: the drop is pinned, and the field falls as $1/t$.

For four cells,

$$
n=3.287\times10^{14}\left(1-\frac{1.291}{1.56}\right){\rm cm}^{-2}
=5.67\times10^{13}\ {\rm cm}^{-2},
$$

which is 0.086 electron per cell area. The field drops from 24.8 to 20.5 MV/cm. Five and six cells give $1.11\times10^{14}$ and $1.47\times10^{14}$ cm$^{-2}$. Joint numerical minimization of the spring-model energy over $u$ and $n$, with the transferred charges placed at the ends of the stack of whole cells, $z=0$ and $z=Na$, gives zero for three cells and these same densities for four, five and six. This checks the formula for whole cells. It does not describe how the outermost atomic planes respond when the charge sits on them, for which the rigid-charge model is too crude.

### A surface that supplies electrons more cheaply

The electrons need not come from the valence band. Suppose a surface defect or adsorbate can form at an energy cost $w$ per released electron, measured at zero film thickness, and leaves its positive charge at the surface. The charge geometry is unchanged. For dilute donors whose mutual interactions are neglected, the first electron moves when $eEt=w$, so

$$
t_c^{\rm donor}=\frac{2\epsilon_0\epsilon a^2w}{e^2}.
$$

If $w<\Delta$, this happens before the valence-band transfer. With the field fixed, each reduction of 0.1 eV shortens the threshold by $0.1/2.479=0.04$ nm. A cost below 2.90 eV would bring transfer to three cells or fewer. The surface donors then compensate part of the polar field, and the electrons they release can make the interface conducting.

### What the estimate leaves out

**Nonlinear response.** The field is large enough to put linear response in doubt. Take a rough electronic permittivity of 4, so that the ionic part of the induced polarization is $P_0(24-4)/24$. If the cations move rigidly against the oxygen ions, with a rough summed dynamical charge of $7e$, equating $7eu_{\rm ion}$ to this polarization times $a^3$ gives

$$
u_{\rm ion}=\frac{20}{24}\,\frac{P_0a^3}{7e}=0.023\ {\rm nm},
$$

or 6% of the lattice spacing. This does not determine the nonlinear permittivity. As a sensitivity test, lowering $\epsilon$ by 20%, to 19.2, gives $t_c=1.03$ nm, or 2.65 cells, and the first conducting film then has three cells.

**Breakdown.** The field before transfer is about five times a rough 5 MV/cm for breakdown of thick films. That figure cannot be carried over directly to a film of a few cells. At threshold a carrier crossing the whole film gains at most 3.2 eV, less than the film's rough gap of 5.6 eV, so it cannot create an electron-hole pair across that gap. Breakdown through defects is not excluded.

**Filling and confinement.** The transferred carriers need kinetic energy. In two dimensions, with two spin states, $n=k_F^2/(2\pi)$, so the filling energy is $\hbar^2k_F^2/(2m)=\pi\hbar^2n/m$. The electrons are also held against the interface by a field of at most $F=en/(\epsilon_0\epsilon_s)$, where $\epsilon_s$ is the substrate permittivity. For a hard wall and a constant field, balancing kinetic and potential energy gives the length $\ell=(\hbar^2/2m_zeF)^{1/3}$. The Schrödinger equation then becomes Airy's equation, and the lowest level is $E_1=\alpha eF\ell$, where $-\alpha$ is the first zero of the Airy function. The corrected balance is

$$
\Delta+\frac{\pi\hbar^2n}{m_\parallel}+E_1(n)+\frac{\pi\hbar^2n}{m_h}
=\frac{et(P_0-en)}{\epsilon_0\epsilon}.
$$

I use rough electron masses of 0.7 in the plane and 7 normal to it, a hole mass of 1, all in free-electron masses, and $\epsilon_s=300$. For four cells the density becomes $3.6\times10^{13}$ cm$^{-2}$, 36% below the ideal value. The three added energies are 0.12, 0.03 and 0.09 eV, in the order of the equation. Using one subband and an unscreened well overestimates the electron cost at a given density. The electron filling energy is about five times the 0.02 eV spacing of the two lowest levels, so several subbands would fill, and 36% is an upper estimate of the reduction from these three terms. The three terms added to the balance vanish as $n\to0$, so they reduce the charge without moving the ideal onset. Confinement of the holes at the surface is omitted. It comes from the film's own field, does not vanish as $n\to0$, and would raise the onset unless it is already counted in $\Delta$. It need not be small. The same triangular-well formula, with a hole mass of 1 and the film's field before transfer, gives 1.4 eV, which would make five cells the first to transfer charge. The corresponding length $\ell$ is only 0.25 nm, less than one cell, so this continuum value is not reliable. On a chain of planes with hopping $\tau=\hbar^2/2m_ha^2=0.25$ eV and a step $eEa=0.97$ eV per cell, the level lies near $2\tau-\tau^2/(eEa)\approx0.44$ eV, measured from the band edge at the top plane. The count moves from four cells to five only if the hole confinement exceeds $3.87-3.2=0.67$ eV, and these two estimates lie on either side of that margin.

**Temperature.** For three cells the remaining gap is $g=0.30$ eV. With a single two-dimensional subband for each carrier, Boltzmann statistics give electron and hole densities whose product is $(m_\parallel m_h/\pi^2\hbar^4)(k_BT)^2e^{-g/k_BT}$. Neutrality makes the two densities equal, so each is the square root of this product. At 300 K that is $2.7\times10^{10}$ cm$^{-2}$. This value is too low. At such a density the field $en/(\epsilon_0\epsilon_s)$ gives electron levels about 0.2 meV apart, far below $k_BT=26$ meV, so the electrons form a classical accumulation layer. Integrating Poisson's equation once with Boltzmann statistics gives $n^2=2\epsilon_0\epsilon_sk_BT\,N_ce^{\eta}/e^2$. Here $N_c=2(m_\parallel^2m_z)^{1/2}(k_BT/2\pi\hbar^2)^{3/2}$, and $\eta k_BT$ is the chemical potential measured from the conduction edge at the interface. The hole density is $(m_hk_BT/\pi\hbar^2)e^{-g/k_BT}e^{-\eta}$. Setting it equal to $n$ and eliminating $\eta$ gives $n^3=(2\epsilon_0\epsilon_sk_BTN_c/e^2)(m_hk_BT/\pi\hbar^2)e^{-g/k_BT}$, or about $3\times10^{11}$ cm$^{-2}$ for one band. That is somewhat less than 200 times below the ideal density for four cells, so in this model heat blurs the onset but does not remove it.

**Tunnelling.** The electrons must also cross the film. For a square barrier with the electron at half its height, the wave number outside equals the decay constant $\kappa$ inside. The transmission is then $1/\cosh^2(\kappa t)\simeq4e^{-2\kappa t}$. A decay energy of half the film gap and the free-electron mass give $9.7\times10^{-12}$ for four cells. With a crude attempt rate $\Delta/h$, the transfer time is about 0.1 ms. On this estimate, tunnelling does not keep a four-cell film out of equilibrium on laboratory time scales. With this square barrier, each further cell multiplies the time by $e^{2\kappa a}\approx800$. A barrier that follows the tilted bands gives a different factor, which depends on how the decay in the gap is modelled, so the estimate does not fix the thickness at which tunnelling becomes too slow.

### Comparison with real films

The inputs are typical rough values for crystalline lanthanum aluminate on strontium titanate. The threshold is close to the substrate gap, which amounts to assuming a small valence-band offset. Conduction in well-prepared films does set in at roughly four cells, but agreement with one integer does not establish the mechanism. Measured mobile densities are typically a few $10^{13}$ cm$^{-2}$ and do not climb toward half an electron per cell as the film thickens, and the fields measured in the film are usually well below 25 MV/cm. The formula for $n$ above threshold therefore describes the ideal structure, not measured carrier densities. Real samples break the assumption of a defect-free, abrupt structure: oxygen vacancies and exchange of cations across the interface can supply or compensate charge. The donor formula gives the shift for a known $w$, but it does not cover cation exchange. Epitaxial strain also makes the two lattice spacings differ. The area $a^2$ in $t_c$ is the in-plane one, while the normal spacing converts the length into cells. Finally, the estimate should not be applied to an amorphous lanthanum aluminate gate dielectric, which has no ordered sequence of charged planes to build up this field.

The remaining intermediate values are in the numerical output below.

## Values computed for the example and the checks

```
lattice spacing: 0.39 nm
film permittivity: 24
electronic threshold: 3.20 eV
e/eps0: 18.0951 V nm
cell area: 0.1521 nm^2
formal polarization: 52.67 uC/cm^2
half charge per cell as number density: 3.287e+14 cm^-2
bare mean field: 594.8 MV/cm
screened field: 24.79 MV/cm
screened drop per cell: 0.9666 V
spring-model measured permittivity: 24.000
spring-model drop per cell at D=0: 0.9666 V
critical thickness: 1.291 nm
critical thickness: 24.40 bohr
critical thickness in cells: 3.311
first whole number of cells with transfer: 4
3 cells: thickness 1.17 nm, drop before transfer 2.900 V
3 cells: formula 0.000e+00 cm^-2, minimized 0.000e+00 cm^-2
4 cells: thickness 1.56 nm, drop before transfer 3.866 V
4 cells: formula 5.666e+13 cm^-2, minimized 5.666e+13 cm^-2
5 cells: thickness 1.95 nm, drop before transfer 4.833 V
5 cells: formula 1.111e+14 cm^-2, minimized 1.111e+14 cm^-2
6 cells: thickness 2.34 nm, drop before transfer 5.800 V
6 cells: formula 1.474e+14 cm^-2, minimized 1.474e+14 cm^-2
4 cells: transferred electrons per cell area: 0.0862
4 cells: field after transfer: 20.51 MV/cm
permittivity range for four cells: 21.75 to 29.00
threshold range for four cells: 2.900 to 3.866 eV
rough thick-film breakdown field: 5 MV/cm
screened field / rough breakdown: 5.0
rough film band gap: 5.6 eV
rough electronic permittivity: 4
rough summed cation dynamical charge: 7 e
estimated ionic displacement: 0.0232 nm
ionic displacement / spacing: 6.0 percent
t_c with permittivity 19.2: 1.033 nm
that t_c in cells: 2.648
rough electron masses, plane/normal: 0.7/7.0 m_e
rough hole mass: 1.0 m_e
rough substrate permittivity: 300
4 cells, corrected density: 3.610e+13 cm^-2
4 cells, density reduction: 36.3 percent
electron filling energy: 0.123 eV
electron confinement energy: 0.032 eV
hole filling energy: 0.086 eV
temperature: 300 K; thermal energy: 0.0259 eV
3 cells, remaining gap: 0.300 eV
3 cells, thermal density: 2.72e+10 cm^-2
4 cells, tunnelling probability: 9.68e-12
4 cells, estimated transfer time: 1.33e-01 ms
```
